SYMMETRY AND CONJUGATION RELATIONS OF THE WIGNER MATRICES

Conventions

Angular momenta are in units of ħ, with [Jx, Jy] = iJz and cyclic permutations. Fix j = 0, 1/2, 1, … and write |m⟩ for |j m⟩. With J± = Jx ± iJy, the Condon–Shortley phases are

  Jz|m⟩ = m|m⟩,  J±|m⟩ = √[(j∓m)(j±m+1)] |m±1⟩.  (1)

Rotations are active, with real Euler angles in z-y-z order:

  D(α,β,γ) = exp(−iαJz) d(β) exp(−iγJz),  d(β) = exp(−iβJy).

The label j on d^j and D^j is dropped. Elements are written d[m′,m](β) = ⟨m′|d(β)|m⟩, with rows and columns running from j down to −j. Then

  D[m′,m](α,β,γ) = exp(−im′α) d[m′,m](β) exp(−imγ).  (2)

A star is complex conjugation, ᵀ the transpose, † the adjoint. The numbers j±m, m′−m and 2j are integers, so each may be negated in an exponent of −1. Throughout, c = cos(β/2) and s = sin(β/2).

Problem 1. Transposition

Show that d(β) is real and orthogonal. Relate d[m′,m] to d[m,m′].

Solution. By (1), −iJy = (J₋ − J₊)/2 is a real antisymmetric matrix. Its exponential is therefore real, and d(β)ᵀ = d(−β) = d(β)⁻¹. In elements,

  d[m′,m](−β) = d[m,m′](β).  (3)

Define Z|m⟩ = (−1)^(j−m)|m⟩, so that Z² = 1. Jy connects m with m±1, and Z has opposite signs on such neighbours. Hence Z Jy Z = −Jy and, term by term in the exponential series, d(β) = Z d(−β) Z. The two factors Z multiply the element [m′,m] by (−1)^(j−m′)(−1)^(j−m) = (−1)^(m′−m). With (3),

  d[m′,m](β) = (−1)^(m′−m) d[m,m′](β).  (4)

Problem 2. Reversal of both projections

Relate d[m′,m] to the elements with indices −m and −m′.

Solution. Define X|m⟩ = |−m⟩, so that X² = 1. By (1), J₊ acts on |m⟩ with the same coefficient as J₋ on |−m⟩. Thus X J± X = J∓, which gives X Jy X = −Jy and X d(β) X = d(−β). Take elements and use (3):

  d[−m′,−m](β) = d[m,m′](β).

Exchange the names m and m′ for the first equality below, and apply (4) for the second:

  d[m′,m](β) = d[−m,−m′](β) = (−1)^(m′−m) d[−m′,−m](β).  (5)

Reflection in the antidiagonal leaves d unchanged. Reflection in the main diagonal multiplies it by a chequerboard of signs.

Problem 3. The half turn

Find d(β) for j = 1/2. From it obtain d(π) for general j, including the sign.

Solution. For j = 1/2, Jy = σy/2 with the Pauli matrix σy. Since σy² = 1, the series sums to d(β) = c − isσy. With ↑ and ↓ for m = +1/2 and −1/2,

  d(β)|↑⟩ = c|↑⟩ + s|↓⟩,  d(β)|↓⟩ = −s|↑⟩ + c|↓⟩.  (6)

For general j take 2j spins 1/2 and let J be their sum. There are N(m) = (2j)!/[(j+m)!(j−m)!] product states with j+m spins up and j−m down. Define |m⟩ as their sum divided by √N(m).

These states have the phases (1). Indeed, J₋ turns one spin down at a time, and each resulting product state is reached from j−m+1 parents. The coefficient of |m−1⟩ in J₋|m⟩ is therefore

  (j−m+1) √[N(m−1)/N(m)] = √[(j+m)(j−m+1)].

The adjoint gives J₊. So these states may be used to compute d(β), which acts on each spin by (6).

At β = π, (6) sends |↑⟩ to |↓⟩ and |↓⟩ to −|↑⟩. Every product state in |m⟩ is reversed and collects one minus sign for each of its j−m down spins. As N(−m) = N(m), it follows that d(π)|m⟩ = (−1)^(j−m)|−m⟩, or

  d[m′,m](π) = (−1)^(j−m) δ(m′,−m),  (7)

with δ the Kronecker symbol. Call this real orthogonal matrix Y.

Problem 4. The supplementary angle

Express d(π−β) through d(β).

Solution. Angles about one axis add, so d(π−β) = Y d(−β). By (7), row m′ of Y has a single nonzero entry. It stands in column −m′ and equals (−1)^(j+m′). Hence

  d[m′,m](π−β) = (−1)^(j+m′) d[−m′,m](−β).

By (3) the last element is d[m,−m′](β), and by (5) this equals d[m′,−m](β). Thus

  d[m′,m](π−β) = (−1)^(j+m′) d[m′,−m](β).  (8)

For integer j, set m = 0 and β = π/2. Both sides then contain the same element, so d[m′,0](π/2) = 0 whenever j+m′ is odd.

Problem 5. Sixteen elements from three

Construct d(β) for j = 3/2 with the help of (4), (5) and (8).

Solution. Use the three-spin states of Problem 3. Rotating |↑↑↑⟩ by (6) and projecting gives

  d[3/2,3/2] = c³,  d[1/2,3/2] = √3 c²s.

The element d[1/2,1/2] is 1/3 of a sum over nine pairs of product states. Three pairs have the down spin at the same place and give c³ each. The other six give −cs² each. So

  d[1/2,1/2] = c³ − 2cs².

The replacement β → π−β exchanges c and s, and (8) yields

  d[3/2,−3/2] = −s³,  d[1/2,−3/2] = √3 cs²,  d[1/2,−1/2] = s³ − 2c²s.

The reflections (4) and (5) fill the remaining ten places:

  c³         −√3 c²s       √3 cs²        −s³
  √3 c²s     c³ − 2cs²     s³ − 2c²s     √3 cs²
  √3 cs²     2c²s − s³     c³ − 2cs²     −√3 c²s
  s³         √3 cs²        √3 c²s        c³

At c = 0, s = 1 this reduces to (7).

Problem 6. The full turn

Find d(β+2π), and the operator for a rotation by 2π about an arbitrary axis.

Solution. Apply (7) twice:

  Y²|m⟩ = (−1)^(j−m)(−1)^(j+m)|m⟩ = (−1)^(2j)|m⟩.

Since d(β+2π) = Y² d(β),

  d(β+2π) = (−1)^(2j) d(β).  (9)

Let V be the operator of a rotation that carries the y axis into the unit vector n. J is a vector operator, so V Jy V† = n·J. A multiple of the identity commutes with V, and therefore

  exp(−2πi n·J) = V Y² V† = (−1)^(2j).  (10)

For half-integer j a full turn about any axis reverses the sign of every state. Two full turns give the identity for every j.

Problem 7. Complex conjugation

Express D* through D at the same angles. Construct an antiunitary operator that commutes with all rotations, and find its square.

Solution. Conjugate (2), use the reality of d, and insert the last form of (5):

  D*[m′,m] = exp(im′α) d[m′,m](β) exp(imγ)
           = (−1)^(m′−m) exp(im′α) d[−m′,−m](β) exp(imγ).

The two exponentials are those that (2) assigns to the element [−m′,−m]. Hence

  D*[m′,m](α,β,γ) = (−1)^(m′−m) D[−m′,−m](α,β,γ).  (11)

By (7), the element [m′,m] of Y D Yᵀ is (−1)^(j+m′)(−1)^(j+m) D[−m′,−m], which is the right side of (11). So

  D* = Y D Y⁻¹.  (12)

The representation is equivalent to its complex conjugate, and the half turn about y connects the two.

Let K conjugate the components of a state in the basis |m⟩, and put Θ = YK. Multiply (12) from the left by Y. With Y² = (−1)^(2j) this gives Y D* = D Y, so

  ΘD = Y D* K = D Y K = DΘ.

Y is real, so Θ² = Y² = (−1)^(2j). The square of Θ is the sign of the full turn.

Problem 8. A donor electron rotated conditionally on its nucleus

Model a P donor in Si by an electron spin S of magnitude 1/2 and a nuclear spin I, assumed to be 1/2, with states |⇑⟩ and |⇓⟩. A static field B lies along z. A transverse field of amplitude B₁ rotates about z at angular frequency ω. Assume an isotropic g factor, a hyperfine coupling ħa Sz Iz, a drive that acts on the electron alone, and no relaxation:

  H/ħ = ωₑSz − ωₙIz + a Sz Iz + Ω(Sy cos ωt − Sx sin ωt).

Here ωₑ = gμB·B/ħ and Ω = gμB·B₁/ħ, with μB the Bohr magneton, and ωₙ is the nuclear Larmor frequency. Tune the drive to ω = ωₑ + a/2.

(a) Find the electron propagator for each nuclear state.
(b) Find an observable that depends on the sign (9).

Solution. (a) Write the state as Wψ, with W = exp(−iωtSz + iωₙtIz). In this rotating frame ψ evolves under the constant Hamiltonian H′ = W†HW − iħW†(dW/dt):

  H′/ħ = a(Iz − 1/2)Sz + ΩSy.

Iz is conserved. For ⇑ the electron sees ΩSy, and for ⇓ it sees ΩSy − aSz. The propagators are

  U₊ = d(Ωt),  U₋ = exp(−iΩ′t n·S),  (13)

with Ω′ = √(Ω² + a²) and n = (0, Ω, −a)/Ω′.

(b) Start first from |↓⟩|⇑⟩. By (6) the amplitude to remain in |↓⟩ is cos(Ωt/2), and the flip probability is sin²(Ωt/2). At Ωt = 2π the whole state is multiplied by −1. This factor cancels between bra and ket in every expectation value.

Start instead from |χ⟩(|⇑⟩ + |⇓⟩)/√2, with χ a normalised electron state. The ⇓ branch now supplies a phase reference:

  ψ(t) = (U₊|χ⟩|⇑⟩ + U₋|χ⟩|⇓⟩)/√2,
  ⟨Ix⟩ = (1/2) Re⟨χ|U₊†U₋|χ⟩.

Insert

  U₊† = cos(Ωt/2) + iσy sin(Ωt/2),
  U₋ = cos(Ω′t/2) − i(n·σ) sin(Ω′t/2).

The Pauli rule (u·σ)(v·σ) = u·v + i(u×v)·σ makes the product a real number plus i times a Hermitian matrix. The second part has an imaginary expectation value and drops out. In the rotating frame, for every χ,

  ⟨Ix⟩ = (1/2)[cos(Ωt/2) cos(Ω′t/2) + (Ω/Ω′) sin(Ωt/2) sin(Ω′t/2)].  (14)

This is linear in the elements of d(Ωt), so it carries their sign.

Problem 9. The sign change of the donor electron spin

Choose the drive so that the electron makes one full turn in the ⇑ branch and 2k full turns in the ⇓ branch, with k a positive integer. Find the effect on the nuclear spin. Evaluate it for the assumed parameters g = 2 and a/2π = 100 MHz, at B = 1 T and k = 5. Compare with the same waiting time without drive.

Solution. The conditions on the pulse length τ are Ωτ = 2π and Ω′τ = 4πk. Thus Ω′ = 2kΩ, and

  Ω = a/√(4k² − 1),  τ = 2π√(4k² − 1)/a.  (15)

By (9) with j = 1/2, U₊ = −1. By (10), applied 2k times, U₋ = +1, whatever the tilt of n. The pulse therefore acts as

  |χ⟩(|⇑⟩ + |⇓⟩)/√2 → |χ⟩(−|⇑⟩ + |⇓⟩)/√2.

The electron returns to χ, unentangled with the nucleus, and ⟨Ix⟩ goes from +1/2 to −1/2.

For the model donor:

  electron Larmor frequency  ωₑ/2π = 27.992 GHz
  drive frequency  ω/2π = 28.042 GHz
  Rabi frequency  Ω/2π = 10.05 MHz
  drive amplitude  B₁ = ħΩ/(gμB) = 0.359 mT
  pulse length  τ = 99.5 ns

With the drive left on, (6) and (14) give the following values. The amplitude and the flip probability refer to the ⇑ branch with χ = ↓.

  Ωt    t (ns)    amplitude of ↓    flip probability    ⟨Ix⟩
  0     0         +1                0                   +1/2
  π     49.7      0                 1                   0
  2π    99.5      −1                0                   −1/2
  3π    149.2     0                 1                   0
  4π    199.0     +1                0                   +1/2

The flip probability repeats after τ, while the amplitude and ⟨Ix⟩ repeat after 2τ.

Without drive, put Ω = 0 and Ω′ = a in (14). After the same time τ,

  ⟨Ix⟩ = (1/2) cos(aτ/2) = (1/2) cos[π√(4k² − 1)] = +0.494,

against −1/2 with the pulse.

Finally, replace the electron by a spin j in the same Hamiltonian. Equation (13) keeps its form, and the same pulse gives U₊ = (−1)^(2j) and U₋ = 1. Hence

  ⟨Ix⟩ = (−1)^(2j)/2 at t = τ.

An integer spin would leave ⟨Ix⟩ at +1/2. Its reversal in the model donor after 99.5 ns is the factor (−1)^(2j) = −1 that the electron spin acquires in a rotation by 2π.